**Gain with one quasi-Fermi level in the gap**

A quantum well has gain at its subband edge when a_e + a_h > 0, where a_e and a_h are the electron and hole quasi-Fermi levels measured from their subband edges, positive inside the band. For an undoped well with one parabolic subband per carrier and mass ratio r = m_h/m_e, the electron edge occupancy f at transparency obeys f + f^r = 1. The program asserts this law against numerical counting of states for five mass ratios, and asserts that the emission–absorption balance changes sign at a_e + a_h above the gap. It also asserts that there is gain with the hole level in the gap at sampled densities between transparency and N_v ln 2, where N_v = m_h kT/(πħ²). For r = 4 at 300 K, the output puts the hole level 25.0 meV in the gap at transparency. In this single-parabola model, at 1.5 × 10¹² cm⁻² it is still 11.4 meV in the gap, while the edge gain is 0.254 of the empty-well absorption. A Luttinger calculation of the valence subbands, combined with fuller electron states, raises the depth at transparency to about 47 meV. It also raises the transparency density to about 1.7 × 10¹² cm⁻², so with those bands the edge still absorbs at 1.5 × 10¹² cm⁻², and gain needs a higher density.

## Verification by program

```python
# RESULT UNDER TEST: a quantum well has gain at its subband edge when
# a_e + a_h > 0, even if one quasi-Fermi level is still in the gap.
# a_e: electron level, measured upward from the electron subband edge.
# a_h: hole level, measured downward from the hole subband edge.
# Positive means inside the band. For an undoped well with one parabolic
# subband per carrier and r = m_h/m_e, transparency obeys f + f**r = 1,
# a_e = -a_h = kT ln(f/(1-f)), f = electron occupancy at the edge.
# Internal units: eV, nm, 1/nm^2; masses in units of the free electron mass.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, ive

H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m0), eV nm^2
KB = sc.k / sc.e                                   # eV/K
CM2 = 1e14                                         # 1/nm^2 -> 1/cm^2
temperature = 300.0
kT = KB * temperature
m_e, m_h = 0.07, 0.28
ratio = m_h / m_e
well = 8.0
n_work = 1.5e12 / CM2


def scale(mass, kt=kT):
    """Two-dimensional density scale m kT/(pi hbar^2)."""
    return mass * kt / (2 * np.pi * H2M)


def count(mass, level, kt=kT):
    """Carriers per area by summing over wavevectors, spin included."""
    kmax = np.sqrt(mass * (max(level, 0.0) + 40 * kt) / H2M)
    return quad(lambda k: k / np.pi * expit((level - H2M * k * k / mass) / kt),
                0, kmax, epsabs=1e-13, epsrel=1e-10, limit=200)[0]


def level_for(density, mass, kt=kT):
    return brentq(lambda a: count(mass, a, kt) - density, -0.5, 0.5)


def transparency(n_of, p_of, tail=0.0, acceptors=0.0):
    """Electron level when a_e + a_h = -tail and p = n + acceptors."""
    return brentq(lambda a: n_of(a) + acceptors - p_of(-tail - a), -0.2, 0.2)


def electrons(a):
    return count(m_e, a)


def holes(a):
    return count(m_h, a)


def occupancy_root(r):
    return brentq(lambda f: f + f**r - 1, 1e-9, 1 - 1e-9)


# Transparency from counted states against the occupancy equation.
table = []
for r in (0.5, 1.0, 2.0, 4.0, 8.0):
    a = transparency(electrons, lambda b: count(r * m_e, b))
    f = occupancy_root(r)
    assert abs(a / kT - np.log(f / (1 - f))) < 1e-6
    assert abs(a) < 1e-8 if r == 1 else a * (r - 1) > 0
    table.append((r, f, a, electrons(a)))

a_tr = transparency(electrons, holes)
n_tr = electrons(a_tr)
f_tr = occupancy_root(ratio)
Nc, Nv = scale(m_e), scale(m_h)
assert abs(n_tr / (-Nc * np.log(1 - f_tr)) - 1) < 1e-6


def net_rate(excess, ae, ah):
    """Emission minus absorption at photon energy gap + excess."""
    fc = expit((ae - excess * m_h / (m_e + m_h)) / kT)
    fv = 1 - expit((ah - excess * m_e / (m_e + m_h)) / kT)
    return fc * (1 - fv) - fv * (1 - fc)


# Working point: levels, sign change of the rate, edge gain.
ae_w, ah_w = level_for(n_work, m_e), level_for(n_work, m_h)
assert abs(ae_w - kT * np.log(np.expm1(n_work / Nc))) < 1e-7
assert abs(ah_w - kT * np.log(np.expm1(n_work / Nv))) < 1e-7
gain_range = brentq(lambda u: net_rate(u, ae_w, ah_w), 0, 0.5)
assert abs(gain_range - ae_w - ah_w) < 1e-7
edge_gain = net_rate(0, ae_w, ah_w)
assert abs(edge_gain - (1 - np.exp(-n_work / Nc) - np.exp(-n_work / Nv))) < 1e-6

# Density window with gain while the hole level is in the gap.
n_enter = holes(0.0)
ae_enter = level_for(n_enter, m_e)
assert abs(n_enter / (Nv * np.log(2)) - 1) < 1e-7
assert abs(ae_enter - kT * np.log(2**ratio - 1)) < 1e-7
for n in np.linspace(n_tr, n_enter, 10)[1:-1]:
    ae, ah = level_for(n, m_e), level_for(n, m_h)
    assert ah < 0 < net_rate(0, ae, ah)
for n in (0.5 * n_tr, 0.95 * n_tr):
    assert net_rate(0, level_for(n, m_e), level_for(n, m_h)) < 0
assert level_for(1.1 * n_enter, m_h) > 0

# Temperature: crossing at fixed density, and proportional displacement.
T_cross = brentq(lambda t: count(m_h, 0.0, KB * t) - n_work, 50, 600)
assert abs(T_cross / (n_work * 2 * np.pi * H2M / (m_h * KB * np.log(2))) - 1) < 1e-7
ah_cold = level_for(n_work, m_h, KB * 77)
assert ah_cold > 0
kt_hot = KB * 350
a_hot = transparency(lambda a: count(m_e, a, kt_hot),
                     lambda a: count(m_h, a, kt_hot))
assert abs(a_hot / a_tr - 350 / temperature) < 1e-6

# Acceptors move the transparency levels and can exchange their roles.
N_swap = (Nv - Nc) * np.log(2)
assert abs(transparency(electrons, holes, acceptors=N_swap)) < 1e-7
a_doped = transparency(electrons, holes, acceptors=1.5 * N_swap)
assert a_doped < 0

# Neglected effects: finite well in a core with hard outer walls.
core, V_e, V_h, alpha = 40.0, 0.25, 0.15, 0.6
gammas = (7.0, 2.0, 3.0)
idx = np.arange(1, 41)
kz2 = np.diag((idx * np.pi / core)**2)
M, N = np.meshgrid(idx, idx, indexing="ij")
odd = (M + N) % 2 == 1
D = np.where(odd, 4 * M * N / (core * np.where(odd, M**2 - N**2, 1)), 0.0)
xg, wg = np.polynomial.legendre.leggauss(200)
z = core / 2 + well / 2 * xg
S = np.sqrt(2 / core) * np.sin(np.outer(idx, z) * np.pi / core)
outside = np.eye(len(idx)) - (S * wg * well / 2) @ S.T


def valence(k, g):
    """Hole energies of one axial Luttinger block; each level is double."""
    g1, g2, g3 = g
    one = np.eye(len(idx))
    hh = H2M * ((g1 + g2) * k * k * one + (g1 - 2 * g2) * kz2) + V_h * outside
    lh = H2M * ((g1 - g2) * k * k * one + (g1 + 2 * g2) * kz2) + V_h * outside
    mix = H2M * np.sqrt(3) * ((g2 + g3) / 2 * k * k * one - 2 * g3 * k * D)
    return np.linalg.eigvalsh(np.block([[hh, mix], [mix.T, lh]]))


# Check of the block: spherical case built from spin-3/2 matrices.
Jz = np.diag([1.5, 0.5, -0.5, -1.5])
Jp = np.diag([np.sqrt(3), 2, np.sqrt(3)], 1)
Jx = (Jp + Jp.T) / 2
g1, gs, kt_test = 7.0, 2.5, 0.3
one = np.eye(len(idx))
spin_form = H2M * ((g1 + 2.5 * gs) * np.kron(np.eye(4), kt_test**2 * one + kz2)
                   - 2 * gs * (np.kron(Jx @ Jx, kt_test**2 * one)
                               + np.kron(Jx @ Jz + Jz @ Jx, -1j * kt_test * D)
                               + np.kron(Jz @ Jz, kz2)))
spin_form = spin_form + V_h * np.kron(np.eye(4), outside)
spin_levels = np.linalg.eigvalsh(spin_form)
block_levels = valence(kt_test, (g1, gs, gs))
assert np.allclose(spin_levels[:12:2], block_levels[:6], atol=1e-9)
assert np.allclose(spin_levels[1:12:2], block_levels[:6], atol=1e-9)


def matched_level(mass, barrier):
    """Lowest finite-well level from matching at the interfaces."""
    top = min(barrier, H2M / mass * (np.pi / well)**2)

    def mismatch(E):
        phase = np.sqrt(mass * E / H2M) * well / 2
        return np.sqrt(E) * np.sin(phase) - np.sqrt(barrier - E) * np.cos(phase)
    return brentq(mismatch, 1e-9, top * (1 - 1e-9))


E_el = np.linalg.eigvalsh(H2M / m_e * kz2 + V_e * outside)
E_top = valence(0.0, gammas)
m_growth = 1 / (gammas[0] - 2 * gammas[1])
assert abs(E_el[0] - matched_level(m_e, V_e)) < 3e-4
assert abs(E_top[0] - matched_level(m_growth, V_h)) < 3e-4
m_edge = H2M * 0.02**2 / (valence(0.02, gammas)[0] - E_top[0])

x80, w80 = np.polynomial.legendre.leggauss(80)
kv, wv = 1.1 * (x80 + 1), 1.1 * w80
bands = np.array([valence(k, gammas) for k in kv]) - E_top[0]
assert bands.min() > 0


def holes_mixed(a, lowest_only=False):
    b = bands[:, :1] if lowest_only else bands
    return np.sum(wv * kv / np.pi * expit((a - b) / kT).sum(axis=1))


eps, weps = 0.4 * (xg + 1), 0.4 * wg


def electrons_full(a):
    """All core subbands, density of states raised by nonparabolicity."""
    total = 0.0
    for E in E_el:
        dos = m_e / (2 * np.pi * H2M) * (1 + 2 * alpha * (E + eps))
        total += np.sum(weps * dos * expit((a - (E - E_el[0]) - eps) / kT))
    return total


a_mixed = transparency(electrons, holes_mixed)
a_full = transparency(electrons_full, holes_mixed)
n_full = electrons_full(a_full)
upper_share = 1 - holes_mixed(-a_full, True) / holes_mixed(-a_full)

# Screened exchange in a thin layer changes the shape of both bands.
eps_r = 13.0
V0 = sc.e / (2 * sc.epsilon_0 * eps_r) * 1e9       # eV nm
x100, w100 = np.polynomial.legendre.leggauss(100)
kx, wx = x100 + 1, w100
q, wq = 2 * (xg + 1), 2 * wg
theta = (np.arange(64) + 0.5) * np.pi / 64


def exchange(k, occupation, kappa):
    k = np.atleast_1d(k)[:, None, None]
    p2 = k**2 + q[None, :, None]**2 + 2 * k * q[None, :, None] * np.cos(theta)
    mean = occupation(p2).mean(axis=2)
    return -V0 / (2 * np.pi) * mean @ (wq * q / (q + kappa))


width = 0.5
k_test = np.array([0.0, 0.3, 0.7])
gauss = exchange(k_test, lambda p2: np.exp(-p2 / width**2), 0.0)
known = -V0 / (2 * np.pi) * np.sqrt(np.pi) * width / 2 \
    * ive(0, k_test**2 / (2 * width**2))
assert np.allclose(gauss, known, rtol=1e-6)

kappa = V0 / kT * (Nc * f_tr + Nv * (1 - f_tr))


def dressed(mass, level):
    def occ(p2):
        return expit((level - H2M * p2 / mass) / kT)
    shift0 = exchange(0.0, occ, kappa)[0]
    energy = H2M * kx**2 / mass + exchange(kx, occ, kappa) - shift0
    return shift0, lambda a: np.sum(wx * kx / np.pi * expit((a - energy) / kT))


shift_e, electrons_x = dressed(m_e, a_tr)
shift_h, holes_x = dressed(m_h, -a_tr)
a_x = transparency(electrons_x, holes_x)

# Lifetime tail: transparency one linewidth below the edge.
linewidth = sc.hbar / 1e-13 / sc.e
a_tail = transparency(electrons, holes, tail=linewidth)
depth_tail = a_tail + linewidth
n_tail = electrons(a_tail)
for depth in (a_mixed, a_full, a_x, depth_tail, a_hot):
    assert depth > 0


def show(label, value, unit="", form=".2f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("Round model inputs, rough GaAs/AlGaAs regime")
show("temperature", temperature, "K", ".0f")
show("thermal energy kT", kT * 1e3, "meV")
show("well width", well, "nm", ".1f")
show("electron mass", m_e, "m0")
show("hole mass", m_h, "m0")
show("electron density scale N_c", Nc * CM2, "cm^-2", ".3e")
show("hole density scale N_v", Nv * CM2, "cm^-2", ".3e")
print("Transparency (positive level = inside band)")
show("electron edge occupancy", f_tr, "", ".4f")
show("hole edge occupancy", 1 - f_tr, "", ".4f")
show("electron level a_e", a_tr * 1e3, "meV")
show("hole level a_h", -a_tr * 1e3, "meV")
show("transparency density", n_tr * CM2, "cm^-2", ".3e")
show("same divided by well width", n_tr / well * 1e21, "cm^-3", ".2e")
print("Mass ratio table: r, f, a_e in meV, density in cm^-2")
for r, f, a, n in table:
    print(f"  {r:.1f}  {f:.4f}  {a * 1e3 + 0.0:.2f}  {n * CM2:.3e}")
print("Working point and window")
show("working density", n_work * CM2, "cm^-2", ".2e")
show("electron level", ae_w * 1e3, "meV")
show("hole level", ah_w * 1e3, "meV")
show("gain range above edge", gain_range * 1e3, "meV")
show("edge gain / empty-well absorption", edge_gain, "", ".3f")
show("density where hole level enters band", n_enter * CM2, "cm^-2", ".3e")
show("electron level there", ae_enter * 1e3, "meV")
show("hole level enters on cooling at", T_cross, "K", ".1f")
show("hole level at 77 K, working density", ah_cold * 1e3, "meV")
show("acceptors putting both levels on edges", N_swap * CM2, "cm^-2", ".3e")
show("hole level at 1.5 times that doping", -a_doped * 1e3, "meV")
print("Neglected effects: hole-level depth in gap at transparency")
print(f"core {core:.0f} nm, barriers {V_e * 1e3:.0f} (e), {V_h * 1e3:.0f} (h) meV")
print("Luttinger parameters:", *gammas, "; nonparabolicity", alpha, "1/eV")
show("electron confinement energy", E_el[0] * 1e3, "meV", ".1f")
show("hole confinement energy", E_top[0] * 1e3, "meV", ".1f")
show("in-plane hole mass at the edge", m_edge, "m0", ".3f")
show("depth, mixed valence bands and barriers", a_mixed * 1e3, "meV", ".1f")
show("depth, also fuller electron states", a_full * 1e3, "meV", ".1f")
show("transparency density in that case", n_full * CM2, "cm^-2", ".2e")
show("holes outside lowest subband", upper_share * 100, "%", ".0f")
show("relative permittivity for exchange", eps_r, "", ".0f")
show("exchange shift of electron edge", shift_e * 1e3, "meV", ".1f")
show("exchange shift of hole edge", shift_h * 1e3, "meV", ".1f")
show("depth with exchange-shaped bands", a_x * 1e3, "meV", ".1f")
show("linewidth for 0.1 ps lifetime", linewidth * 1e3, "meV", ".1f")
show("depth, transparency one linewidth below", depth_tail * 1e3, "meV", ".1f")
show("transparency density in that case", n_tail * CM2, "cm^-2", ".2e")
show("depth at 350 K", a_hot * 1e3, "meV", ".1f")
print("no test failed")
```

Running it gives:

```
Round model inputs, rough GaAs/AlGaAs regime
temperature: 300 K
thermal energy kT: 25.85 meV
well width: 8.0 nm
electron mass: 0.07 m0
hole mass: 0.28 m0
electron density scale N_c: 7.559e+11 cm^-2
hole density scale N_v: 3.024e+12 cm^-2
Transparency (positive level = inside band)
electron edge occupancy: 0.7245
hole edge occupancy: 0.2755
electron level a_e: 25.00 meV
hole level a_h: -25.00 meV
transparency density: 9.745e+11 cm^-2
same divided by well width: 1.22e+18 cm^-3
Mass ratio table: r, f, a_e in meV, density in cm^-2
  0.5  0.3820  -12.44  3.638e+11
  1.0  0.5000  0.00  5.240e+11
  2.0  0.6180  12.44  7.275e+11
  4.0  0.7245  25.00  9.745e+11
  8.0  0.8117  37.76  1.262e+12
Working point and window
working density: 1.50e+12 cm^-2
electron level: 47.47 meV
hole level: -11.45 meV
gain range above edge: 36.03 meV
edge gain / empty-well absorption: 0.254
density where hole level enters band: 2.096e+12 cm^-2
electron level there: 70.01 meV
hole level enters on cooling at: 214.7 K
hole level at 77 K, working density: 11.79 meV
acceptors putting both levels on edges: 1.572e+12 cm^-2
hole level at 1.5 times that doping: 10.16 meV
Neglected effects: hole-level depth in gap at transparency
core 40 nm, barriers 250 (e), 150 (h) meV
Luttinger parameters: 7.0 2.0 3.0 ; nonparabolicity 0.6 1/eV
electron confinement energy: 44.1 meV
hole confinement energy: 11.8 meV
in-plane hole mass at the edge: 0.171 m0
depth, mixed valence bands and barriers: 49.4 meV
depth, also fuller electron states: 46.9 meV
transparency density in that case: 1.69e+12 cm^-2
holes outside lowest subband: 46 %
relative permittivity for exchange: 13
exchange shift of electron edge: -5.8 meV
exchange shift of hole edge: -4.7 meV
depth with exchange-shaped bands: 24.9 meV
linewidth for 0.1 ps lifetime: 6.6 meV
depth, transparency one linewidth below: 27.6 meV
transparency density in that case: 8.93e+11 cm^-2
depth at 350 K: 29.2 meV
no test failed
```
